# Chebyshev filtering with an upper bound one percent too low

Before a Chebyshev-filtered subspace iteration starts, someone must fix the upper end $b$ of the interval that the filter damps. A rigorous bound on the largest eigenvalue generally overshoots and slows convergence, while a Rayleigh quotient from enough iterative steps can lie closer but never lies above the largest eigenvalue. The choice depends on what the states left above $b$ do to the calculation, and on what a safe overestimate costs.

## Question

$H$ is Hermitian with eigenpairs $(\lambda_j,u_j)$, $\lambda_j$ in joules, and largest eigenvalue $\lambda_{\max}$ with eigenvector $u_{\rm top}$. The wanted states lie below a cut $a$. The interval $[a,b]$ is held fixed, $c=(a+b)/2$, $e=(b-a)/2$, $t(\lambda)=(\lambda-c)/e$, and one cycle applies $T_m\big((H-c)/e\big)$ to a block of $n_s$ vectors and orthonormalizes it. The energy zero is such that $0\le a<b$, and $b=(1-f)\lambda_{\max}$ with $f=0.01$.

(a) Find the gain of each eigenstate.

(b) Find the smallest degree at which the top state is amplified by a factor $G$, and evaluate it for $a=0$.

(c) Find the condition for the top state to outgrow a wanted state $\lambda_w<a$.

(d) For a single vector $u_w+\eta\,u_{\rm top}$, $0<\eta<1$, find when the top component overtakes.

(e) Find which states the block converges to, at what rate, and how the top state enters a block that starts almost converged.

(f) Evaluate all this for the grid Hamiltonian specified in the answer, and compare with the cost of a safe bound.

## Answer to (a)

The polynomials obey $T_0=1$, $T_1=t$, $T_{k+1}=2tT_k-T_{k-1}$. For $|t|\le1$ put $t=\cos\varphi$. The identity $\cos(k+1)\varphi+\cos(k-1)\varphi=2\cos\varphi\cos k\varphi$ shows that $\cos k\varphi$ obeys the same recurrence, and it has the same two starting values, so $T_m=\cos m\varphi$ and $|T_m|\le1$. For $t>1$ put $t=\cosh\theta$ with $\theta>0$. The identity $\cosh(k+1)\theta+\cosh(k-1)\theta=2\cosh\theta\cosh k\theta$ gives $T_m=\cosh m\theta$ by the same argument. Parity follows by induction: if $T_k(-t)=(-1)^kT_k(t)$ holds for $k$ and $k-1$, then $T_{k+1}(-t)=-2t(-1)^kT_k-(-1)^{k-1}T_{k-1}=(-1)^{k+1}\,(2tT_k-T_{k-1})$.

Since $Hu_j=\lambda_ju_j$, any polynomial in $H$ multiplies $u_j$ by its value at $\lambda_j$. The multiplier is $p_j=T_m(t_j)$ and the gain is $g_j=|p_j|$. Inside $[a,b]$, $g_j\le1$. Outside,
$$g_j=\cosh m\theta_j,\qquad \cosh\theta_j=|t_j| .$$
A state a distance $d>0$ beyond the nearer end has $|\lambda-c|=e+d$, so $|t|=1+d/e=1+2d/(b-a)$. Comparing with $\cosh\theta=1+2\sinh^2(\theta/2)$,
$$\theta(d)=2\,\mathrm{arsinh}\sqrt{\frac{d}{b-a}} .$$
The gain depends only on the distance $d$ and does not distinguish below $a$ from above $b$; by parity the multiplier $p_j$ differs between the two sides only in sign, and only for odd $m$. Dividing the filter by a constant to avoid overflow multiplies all gains alike and changes none of the ratios used below.

## Answer to (b)

The top state has $d=\delta\equiv\lambda_{\max}-b=f\lambda_{\max}$. Dividing numerator and denominator by $\lambda_{\max}$,
$$\varepsilon\equiv\frac{\delta}{b-a}=\frac{f}{1-f-a/\lambda_{\max}},\qquad \theta_{\rm top}=2\,\mathrm{arsinh}\sqrt\varepsilon .$$
"One percent" has meaning only with the energy zero stated. Adding a constant $S$ to $H$ changes no eigenvector, but it turns $\delta$ into $f(\lambda_{\max}+S)$. The gain of the top state depends on $\delta/(b-a)$ and $m$ alone.

Because $\cosh m\theta_{\rm top}>1$ for every $m\ge1$, no degree exists below which the top state is damped, and the question needs a stated gain $G>1$. As $\cosh$ increases for positive argument, $g_{\rm top}\ge G$ is equivalent to $m\theta_{\rm top}\ge\mathrm{arcosh}\,G$, and the smallest integer degree is
$$m_G=\left\lceil\frac{\mathrm{arcosh}\,G}{\theta_{\rm top}}\right\rceil,\qquad \mathrm{arcosh}\,G=\ln\!\big(G+\sqrt{G^2-1}\big).$$
For $m\theta_{\rm top}\ll1$, $g_{\rm top}\approx1+m^2\theta_{\rm top}^2/2\approx1+2\varepsilon m^2$, since $\theta_{\rm top}^2\approx4\varepsilon$ for small $\varepsilon$. For $m\theta_{\rm top}\gg1$, $g_{\rm top}\approx\tfrac12e^{m\theta_{\rm top}}$. The change of regime occurs at $m\sim1/\theta_{\rm top}\approx1/(2\sqrt\varepsilon)$. Because of the square root, this scale is about five for $f=0.01$ and small $a/\lambda_{\max}$, far below $1/f=100$.

For $a=0$, $\varepsilon=0.01/0.99=1/99$ and $t_{\rm top}=1+2/99=101/99$. Then $\sinh(\theta/2)=1/\sqrt{99}$ and $\cosh(\theta/2)=\sqrt{1+1/99}=10/\sqrt{99}$. Their sum is $e^{\theta/2}=11/\sqrt{99}$, and squaring gives $e^{\theta}=121/99=11/9$. Hence
$$g_{\rm top}=\tfrac12\left[(11/9)^m+(9/11)^m\right],\qquad\theta_{\rm top}=\ln(11/9)=0.200671 .$$
With $\mathrm{arcosh}\,2=1.3170$, the ratio is $1.3170/0.200671=6.563$, so $m_2=7$. With $\mathrm{arcosh}\,10=2.9932$ it is $14.916$, so $m_{10}=15$. Likewise $m_{100}=27$ and $m_{1000}=38$. A positive $a$ shrinks the denominator of $\varepsilon$ and can only lower these degrees; a negative $a$, which other choices of zero allow, can only raise them.

## Answer to (c)

A wanted state has $d=a-\lambda_w$ and exponent $\theta_w=\theta(a-\lambda_w)$. The function $\theta(d)$ increases with $d$, and $\cosh m\theta$ increases with $\theta$ for every $m\ge1$. Therefore
$$g_{\rm top}>g_w\iff\lambda_{\max}-b>a-\lambda_w\iff f>f_w\equiv\frac{a-\lambda_w}{\lambda_{\max}} .$$
The middle form also reads $\lambda_{\max}-c>c-\lambda_w$: the state farther from the centre wins. The degree has dropped out, so lowering $m$ cannot reverse the order. A large $g_{\rm top}$ is also not by itself a failure, since a deep wanted state grows faster still. The states at risk are those within $\delta$ below the cut. As $\lambda_w\to a$, $f_w\to0$ and any underestimate outgrows the state. With $a-\lambda_w\ll\lambda_{\max}$, the usual case on fine grids, the tolerable $f$ is very small.

## Answer to (d)

Assume the condition of (c), so $\Delta=\theta_{\rm top}-\theta_w>0$, and define $R(m)=\cosh m\theta_{\rm top}/\cosh m\theta_w$ for real $m$. After one filter of degree $m$ the amplitude ratio is $\eta R(m)$. Differentiating,
$$\frac{d\ln R}{dm}=\theta_{\rm top}\tanh m\theta_{\rm top}-\theta_w\tanh m\theta_w>0,$$
because $x\tanh mx$ is a product of two positive increasing functions of $x>0$. So $R$ rises steadily from $R(0)=1$. Writing $\cosh x=\tfrac12e^{x}(1+e^{-2x})$,
$$R(m)=e^{m\Delta}\,\frac{1+e^{-2m\theta_{\rm top}}}{1+e^{-2m\theta_w}} .$$
The fraction is below 1 because $\theta_{\rm top}>\theta_w$, and above $1/2$ because its numerator exceeds 1 and its denominator is below 2. Thus $\tfrac12e^{m\Delta}<R<e^{m\Delta}$, so $R$ is unbounded and $\eta R=1$ has exactly one root $m^*$. Putting $R=1/\eta$ and taking logarithms,
$$\frac{\ln(1/\eta)}{\Delta}<m^*<\frac{\ln(2/\eta)}{\Delta},$$
and the first integer degree is $\lceil m^*\rceil$. For $k$ cycles of fixed degree the ratio is $\eta R(m)^k$, normalization cancelling, and it first reaches 1 at
$$k^*=\left\lceil\frac{\ln(1/\eta)}{\ln R(m)}\right\rceil .$$

## Answer to (e)

Order the states by gain and write $g_{(1)}\ge g_{(2)}\ge\dots$. Let $U_1$ hold the $n_s$ eigenvectors of largest gain and $U_2$ the rest, with diagonal multiplier matrices $P_1,P_2$. Assume $g_{(n_s)}>g_{(n_s+1)}$. Write the start as $U_1X_1+U_2X_2$ and assume $X_1$ invertible, as it is for a generic start. Orthonormalization multiplies the block on the right by an invertible matrix and leaves its span unchanged, so after $k$ cycles the span is that of $U_1P_1^kX_1+U_2P_2^kX_2$. Multiplying on the right by $X_1^{-1}P_1^{-k}$ gives the same span in the form
$$Z=U_1+U_2E_k,\qquad E_k=P_2^k\,W\,P_1^{-k},\qquad W=X_2X_1^{-1},$$
with elements $(E_k)_{li}=(p_l/p_i)^kW_{li}$. Every ratio has modulus below 1, so $E_k\to0$ and the block converges to the $n_s$ states of largest gain, wherever they lie in the spectrum. A wanted state is lost only if at least $n_s$ other states have larger gain. Being outgrown in the sense of (c) is therefore not sufficient for loss: the top state first displaces the weakest member.

For the rate, the projector on the span is $Z(Z^\dagger Z)^{-1}Z^\dagger$, with $Z^\dagger Z=I+E_k^\dagger E_k$ because $U_1^\dagger U_1=I$, $U_2^\dagger U_2=I$ and $U_1^\dagger U_2=0$. For a kept state $Z^\dagger u_i=e_i$, the $i$-th unit vector, so its squared distance from the block is
$$1-\big[(I+E_k^\dagger E_k)^{-1}\big]_{ii}=(E_k^\dagger E_k)_{ii}\,\big[1+O(\|E_k\|^2)\big]\approx\sum_l|W_{li}|^2\,(g_l/g_i)^{2k}.$$
The correction is relative: with $A=E_k^\dagger E_k$, $I-(I+A)^{-1}=A-A(I+A)^{-1}A$, and the $ii$ element of the last term is at most $\|Ae_i\|^2\le\|E_k\|^2\,\|E_ke_i\|^2=\|E_k\|^2A_{ii}$. At large $k$ the excluded state of largest gain dominates the sum, provided its $W_{li}$ is not zero, and the distance falls by $g_{(n_s+1)}/g_i$ per cycle. With a safe $b$ and all states below $a$ in the block, $g_{(n_s+1)}\le1$. With the low $b$ and exactly $n_s$ states below $a$, more than $n_s$ states lie outside $[a,b]$, so $g_{(n_s+1)}>1$; when the top state is the only one above $b$, it is the gain of the displaced state if the top state has entered, and otherwise the gain of the top state. With several states above $b$ the best excluded state can instead be another of them, and the ranking by gain decides. This slows the survivors whenever it outweighs the rise of $g_i$ that the narrower interval gives, as happens in (f). If two states tie, $g_{(n_s)}=g_{(n_s+1)}$, their ratio $p_l/p_i$ has modulus 1 and the corresponding element of $E_k$ does not decay: for a generic start the last direction remains a mixture of the two, in a proportion set by the start, with a relative sign that alternates from cycle to cycle if the two multipliers have opposite signs.

For the warm start take columns $u_j+\eta u_{\rm top}$, $j$ running over the $n_s$ lowest states. After $k$ cycles, dividing column $j$ by $p_j^k$ gives $u_j+z_ju_{\rm top}$ with $z_j=\eta(p_{\rm top}/p_j)^k$. Now $Z^\dagger Z=I+zz^T$ and $Z^\dagger u_{\rm top}=z$. With $s=z^Tz$, $(I+zz^T)z=(1+s)z$, so $(I+zz^T)^{-1}z=z/(1+s)$ and the weight of $u_{\rm top}$ in the block is exactly
$$w_{\rm top}=z^T(I+zz^T)^{-1}z=\frac{s}{1+s},\qquad s=\eta^2\sum_j\left(\frac{g_{\rm top}}{g_j}\right)^{2k}.$$
The smallest $g_j$ dominates $s$, so the weakest member sets the entry time. The block contains the vector $Zz=\sum_jz_ju_j+s\,u_{\rm top}$ of squared norm $s+s^2$, whose Rayleigh quotient is
$$\frac{\sum_jz_j^2\lambda_j+s^2\lambda_{\max}}{s+s^2}=(1-w_{\rm top})\,\bar\lambda+w_{\rm top}\lambda_{\max},\qquad\bar\lambda=\frac1s\sum_jz_j^2\lambda_j .$$
The largest Ritz value is at least this large, and it tends to $\lambda_{\max}$ when $g_{\rm top}$ exceeds the smallest $g_j$, since then $s\to\infty$. If $a$ is reset each cycle to the largest Ritz value, the interval is no longer fixed and this analysis does not apply; by (c), a state $\lambda_w$ outgrows the top state again once $\lambda_w+\delta<a<b$, so that case must be worked out separately.

## Answer to (f)

Take the Morse Hamiltonian $-\frac{\hbar^2}{2\mu}\frac{d^2}{dr^2}+D\,(1-e^{-\beta(r-r_e)})^2$ with chosen model inputs $D=2.66\times10^{-19}$ J, $\omega=1.727\times10^{14}$ rad/s, $r_e=141.2$ pm, $\mu=1.57735\times10^{-26}$ kg, and $\beta=\omega\sqrt{\mu/2D}=2.97372\times10^{10}$ m$^{-1}$. The zero is the well bottom. A three-point grid with $h=0.5$ pm and hard walls at 110 and 260 pm has $N=299$ points, diagonal elements $\hbar^2/\mu h^2+V(r_n)$ and off-diagonal elements $-\hbar^2/2\mu h^2$. The filter has $a=1.25\times10^{-19}$ J, $m=20$, $n_s=8$; the cut lies between $\lambda_7$ and $\lambda_8=1.31976\times10^{-19}$ J.

Diagonalization gives $\lambda_{\max}=6.02920\times10^{-18}$ J. This state is a grid artefact. Multiplying component $n$ by $(-1)^n$ flips the sign of the off-diagonal elements and turns the kinetic matrix $K$ into $2\hbar^2/\mu h^2-K$. In the flipped top state, then, $\langle V\rangle=\lambda_{\max}-2\hbar^2/\mu h^2+\langle K\rangle$. With $2\hbar^2/\mu h^2=5.64047\times10^{-18}$ J and $\langle K\rangle>0$, $\langle V\rangle$ exceeds $3.887\times10^{-19}$ J, which is more than $D$, and $V>D$ occurs only near the inner wall. A substantial part of its weight therefore lies there. The flipped matrix has positive off-diagonal elements, so replacing the components of a vector by their moduli cannot lower its Rayleigh quotient; the top eigenvalue of a tridiagonal matrix with nonzero off-diagonal elements is nondegenerate, because the first component fixes all others through the eigenvalue equation. The flipped top state thus has one sign throughout, and the original alternates in sign from point to point.

Then $b=5.96890\times10^{-18}$ J and $\delta=6.02920\times10^{-20}$ J. The next eigenvalue, $5.88538\times10^{-18}$ J, is below $b$, so one state lies above. With $a/\lambda_{\max}=0.020732$,
$$\varepsilon=\frac{0.01}{0.99-0.020732}=0.010317,\qquad\theta_{\rm top}=2\,\mathrm{arsinh}\sqrt{0.010317}=0.202798,$$
so $1/\theta_{\rm top}=4.931$. The thresholds are $1.3170/0.202798=6.494$, $2.9932/0.202798=14.760$, $5.2983/0.202798=26.126$ and $7.6009/0.202798=37.480$, giving $7,15,27,38$, the same integers as for $a=0$. The gains at $m=1,5,10,20,40$ are $1.021$, $1.56$, $3.865$, $28.88$, $1667$.

By (c) a level is outgrown when $\lambda_v>a-\delta=6.47080\times10^{-20}$ J, that is when $f_v<0.01$.

| $v$ | $\lambda_v$ ($10^{-20}$ J) | $\theta_v$ | $g_v$ | $f_v$ |
|---|---|---|---|---|
| 0 | 0.90247 | 0.28082 | 137.46 | 0.01924 |
| 1 | 2.66004 | 0.25880 | 88.49 | 0.01632 |
| 2 | 4.35414 | 0.23558 | 55.62 | 0.01351 |
| 3 | 5.98501 | 0.21078 | 33.88 | 0.01081 |
| 4 | 7.55285 | 0.18376 | 19.74 | 0.00821 |
| 5 | 9.05786 | 0.15334 | 10.76 | 0.00571 |
| 6 | 10.5002 | 0.11693 | 5.23 | 0.00332 |
| 7 | 11.8801 | 0.06513 | 1.98 | 0.00103 |

The top gain $28.88$ ranks fifth, between $v=3$ and $v=4$, so $v=4$ to $7$ are outgrown.

For $v=5$ and $\eta=10^{-3}$, $\Delta=0.04945$, and the bounds on $m^*$ are $139.68$ and $153.70$. The root is $139.68$, on the lower bound to the digits shown, because $e^{-2m\theta_w}$ is negligible at that degree; the first integer degree is 140. In cycles, $R(20)=28.879/10.761=2.684$ and $\ln(10^3)/\ln R=6.997$, so $k^*=7$. That is also $7\times20=140$ multiplications by $H$: once $m\theta_w$ is well above 1, $R\approx e^{m\Delta}$, and splitting the work into cycles gains nothing.

From a random start the block keeps $v=0$ to $6$ and the top state; only $v=7$ is lost. The level $v=5$, although outgrown, converges at the predicted rate $g_7/g_5=1.9753/10.7607=0.1836$ per cycle, against $0.1835$ observed. With $b=1.01\lambda_{\max}$ all eight levels are kept. The gain of $v=5$ is slightly lower, $10.43$, yet its predicted asymptotic rate is $0.0959$, nearly a factor of two better, because the best excluded gain is now close to 1.

In the warm start with $\eta=10^{-6}$, $g_{\rm top}/g_7=28.8791/1.9753=14.62$. The weight of the top state is $2.08\times10^{-3}$ after four cycles, $0.309$ after five and $0.990$ after six. At four cycles $\bar\lambda\approx\lambda_7$, and the formula of (e) gives $0.99792\times1.1880\times10^{-19}+2.0842\times10^{-3}\times6.0292\times10^{-18}=1.311\times10^{-19}$ J, a lower bound that agrees with the computed largest Ritz value to these digits. It already exceeds $a$ with the state present at only $0.2\%$. A perfect start gives no protection: from $\eta=10^{-16}$, the size of rounding error, $\ln(10^{16})/\ln14.62$ is about $13.7$ cycles.

Halving $h$ gives $\lambda_{\max}=2.29502\times10^{-17}$ J and $\delta=2.29502\times10^{-19}$ J, a little under four times larger, since only the kinetic part scales as $1/h^2$. Now $\delta$ exceeds $a-\lambda_0=1.15973\times10^{-19}$ J, and all eight levels are outgrown. Ten states lie above $b$; ranked by gain, four of them enter the top eight, and only $v=0$ to $3$ remain. In this model a fixed percentage error grows more harmful as the grid is refined.

The cost of safety follows from $\theta_w=2\,\mathrm{arsinh}\,x$ with $x=\sqrt{(a-\lambda_w)/(b-a)}$. For small $x$, $\theta_w\approx2x\propto(b-a)^{-1/2}$, so $d\theta_w/\theta_w\approx-\tfrac12\,db/(b-a)$, and for $a\ll\lambda_{\max}$ a 1% overestimate lowers $\theta_w$ by about 0.5%. A guaranteed bound comes from the Gershgorin argument. If $x_i$ is the largest component of an eigenvector, $\lambda x_i=\sum_jH_{ij}x_j$ gives $|\lambda|\,|x_i|\le\sum_j|H_{ij}|\,|x_i|$, so $|\lambda|\le\max_i\sum_j|H_{ij}|$. Here that is $6.20348\times10^{-18}$ J $=1.0289\,\lambda_{\max}$. The exponent $\theta_5$ is $0.15256$ for $b=\lambda_{\max}$, $0.15179$ for $1.01\lambda_{\max}$ and $0.15036$ for the Gershgorin value, losses of $0.5\%$ and $1.4\%$. The bound should be taken high. For a dense matrix the Gershgorin value can overshoot far more than here, and its cost must then be estimated from the same formula. In a non-orthogonal basis with overlap matrix $O$ the eigenproblem is $Hx=\lambda Ox$, and the argument can be applied to $O^{-1}H$, whose eigenvalues are the $\lambda$; the row sums of $H$ alone are then no bound.

The numerical check below applies the three-term recurrence to the matrix itself and compares the gains with $\cosh m\theta$ for degrees 1 to 60, together with their ordering and the monotonic ratio $R$. It tests $11/9$ and the degrees $m_G$ for $a=0$ in exact rational arithmetic and the grid degrees against the matrix gains, finds $m^*$ and $k^*$ by explicit filtering, and runs the block iteration to confirm the kept states, the rate of $v=5$ for the low bound and the weight $s/(1+s)$. The grid levels are compared with the Morse formula $\hbar\omega(v+\tfrac12)-[\hbar\omega(v+\tfrac12)]^2/4D$, from which they differ by the grid error, about $0.2\%$ at $v=7$. For the halved step the gains come from the matrix recurrence, and the kept set is read from their ranking without an iteration.

## Values computed for the example and the checks

```
D = 2.660e-19 J, omega = 1.7270e+14 rad/s, r_e = 1.4120e-10 m
mu = 1.57735e-26 kg, beta = 2.97372e+10 1/m
walls 1.10e-10, 2.60e-10 m, h = 5.00e-13 m, N = 299
a = 1.250e-19 J, f = 0.01, m = 20, n_s = 8
2hbar^2/(mu h^2) = 5.64047e-18 J
lambda_max = 6.02920e-18 J, next below = 5.88538e-18 J
b = 5.96890e-18 J, delta = 6.02920e-20 J, states above b = 1
c = 3.04695e-18 J, e = 2.92195e-18 J, a-delta = 6.47080e-20 J
eps = 0.010317, t_top = 1.020634, a/lambda_max = 0.020732
theta_top = 0.202798, exp = 1.224825, 1/theta = 4.931
a = 0 limit: theta = ln(11/9) = 0.200671
G = 2: arcosh G = 1.3170, m_G = 7 (6.494), a=0: 7 (6.563)
G = 10: arcosh G = 2.9932, m_G = 15 (14.760), a=0: 15 (14.916)
G = 100: arcosh G = 5.2983, m_G = 27 (26.126), a=0: 27 (26.403)
G = 1000: arcosh G = 7.6009, m_G = 38 (37.480), a=0: 38 (37.877)
g_top at m = 1,5,10,20,40: 1.021 1.56 3.865 28.88 1667
v, lambda (J), Morse (J), theta, gain(m=20), f_crit, outgrown
0 9.02470e-21 9.02829e-21 0.28082 137.4633 0.01924 False
1 2.66004e-20 2.66173e-20 0.25880 88.4892 0.01632 False
2 4.35414e-20 4.35828e-20 0.23558 55.6223 0.01351 False
3 5.98501e-20 5.99248e-20 0.21078 33.8755 0.01081 False
4 7.55285e-20 7.56433e-20 0.18376 19.7400 0.00821 True
5 9.05786e-20 9.07383e-20 0.15334 10.7607 0.00571 True
6 1.05002e-19 1.05210e-19 0.11693 5.2315 0.00332 True
7 1.18801e-19 1.19058e-19 0.06513 1.9753 0.00103 True
lambda_8 = 1.31976e-19 J, g_top(m=20) = 28.8791
v=5, eta = 1e-03: Delta = 0.04945, m* = 139.68 -> 140
bounds on m*: 139.68, 153.70
R(20) = 2.6837, k* = 6.997 -> 7 cycles
low b: states kept [0, 1, 2, 3, 4, 5, 6, 298], top Ritz = 6.02920e-18 J
  v=5 rate per cycle: predicted 0.18356, observed 0.18354
safe b=1.01 lambda_max: states kept [0, 1, 2, 3, 4, 5, 6, 7], top Ritz = 1.18801e-19 J
  v=5 asymptotic rate 0.09585, gain 10.4327
warm start eta = 1e-06, g_top/g_7 = 14.6204; k, weight, top Ritz (J)
  1 2.5472e-10 1.1880e-19
  2 4.6677e-08 1.1880e-19
  3 9.7954e-06 1.1886e-19
  4 2.0842e-03 1.3112e-19
  5 3.0857e-01 1.9426e-18
  6 9.8963e-01 5.9679e-18
  7 9.9995e-01 6.0289e-18
  8 1.0000e+00 6.0292e-18
entry from eta=1e-16: about 13.7 cycles
Gershgorin bound = 6.20348e-18 J = 1.0289 lambda_max
theta_5 for b = lmax, 1.01 lmax, Gershgorin: 0.15256 0.15179 0.15036
h/2: lambda_max = 2.29502e-17 J, delta = 2.29502e-19 J, a-lambda_0 = 1.15973e-19 J
h/2: above b: 10, outgrown: 8, low states kept [0, 1, 2, 3]
```
